# Arrhenius slope of hydrogen diffusion among Gaussian traps with a common saddle

## Problem

Hydrogen moves through an oxide by hopping between trap sites on a simple cubic lattice of spacing $a$. The site energies $E$ are independent and Gaussian, with mean $E_0$ and standard deviation $s=0.10$ eV. Every hop passes over a saddle of the same energy $E_s$, so the rate from a site of energy $E$ to each of its six neighbours is

$$w(E)=\nu\,e^{-\beta(E_s-E)},\qquad \beta=\frac{1}{kT}.$$

A deep site is slow to leave, whichever neighbour is the target. The barrier of a site at the mean energy is $E_m=E_s-E_0$. The quantities $\nu$, $s$, $E_0$ and $E_s$ do not depend on temperature.

The hydrogen is so dilute that atoms do not compete for sites, and it has had time to equilibrate over them. Define the local Arrhenius slope of the diffusivity $D$ as

$$Q(T)=-\frac{d\ln D}{d\beta}.$$

By how much does $Q$ differ from $E_m$ at 300 K, and in which direction?

For numerical values take $E_m=0.45$ eV, $\nu=10^{13}$ s$^{-1}$, $a=0.5$ nm and a film of thickness $L=100$ nm.

## A tempting solution

With a single kind of site, an atom hops at rate $w$ in each of the two directions along $x$. Its mean square displacement grows as $2wa^2t$. Setting this equal to $2Dt$ gives $D=a^2w$. With many kinds of site, it seems natural to replace $w$ by its average over the sites:

$$D\overset{?}{=}a^2\langle w\rangle=a^2\nu e^{-\beta E_m}\langle e^{+\beta\Delta}\rangle,\qquad \Delta=E-E_0 .$$

For a Gaussian of zero mean, $\langle e^{\beta\Delta}\rangle=e^{\beta^2s^2/2}$, so

$$\ln D\overset{?}{=}\ln(a^2\nu)-\beta E_m+\tfrac12\beta^2s^2,\qquad Q\overset{?}{=}E_m-\beta s^2 .$$

At 300 K, $kT=0.02585$ eV and $\beta s^2=0.0100/0.02585=0.387$ eV. The slope would lie 0.387 eV below the mean-site barrier.

## Where it fails

The Gaussian integral is correct. The fault is the average $\langle w\rangle$, which gives every site the same weight, as if each were equally likely to hold an atom. In equilibrium the atoms sit preferentially in deep sites, where $w$ is small.

Two kinds of site in equal number show the effect. Let their rates be $w_1\gg w_2$. The site average is about $w_1/2$, as if an atom spent only half of its time on slow sites. Yet a wandering atom keeps stepping onto slow sites and waits there for a time proportional to $1/w_2$. Its progress is governed by the waiting times, so the quantity to average is $1/w$.

The tempting formula does answer another question. If all sites are filled with equal probability and release is observed at once, before any redistribution, the mean release rate is proportional to $\langle w\rangle$. The slope of that initial rate is indeed lowered.

## The right solution

**The diffusivity.** Let $p_i$ be the probability that site $i$ is occupied. For dilute hydrogen,

$$\frac{dp_i}{dt}=\sum_{j}\left(w_jp_j-w_ip_i\right)=\sum_j(u_j-u_i),\qquad u_i=w_ip_i,$$

where $j$ runs over the neighbours of $i$. The disorder has disappeared from the right-hand side: in terms of $u$, all bonds are alike. This is the work of the common saddle.

Consider a steady flow along $x$, with $u$ held at one value on the entry face and at another on the exit face. In steady state each interior $u_i$ equals the mean of its neighbours. A function linear in $x$ and constant across each plane satisfies this condition and the boundary values. It is the unique solution, because the difference of two solutions vanishes on the faces and can have no interior maximum or minimum.

The net flow along one bond is $u(x)-u(x+a)=-a\,du/dx$. There is one such bond per area $a^2$, so the flux is

$$J=-\frac1a\frac{du}{dx}.$$

The hydrogen density follows from $p_i=u/w_i$. Averaged over a plane with many sites, it is

$$n=\frac{\langle p\rangle}{a^3}=\frac{u}{a^3}\left\langle\frac1w\right\rangle .$$

Hence $du/dx=a^3\langle1/w\rangle^{-1}dn/dx$, and comparison with $J=-D\,dn/dx$ gives

$$D=\frac{a^2}{\langle 1/w\rangle}.$$

As a test, $D$ was also obtained from the slowest long-wavelength relaxation mode of the master equation on a periodic lattice of 125 random sites at 300 K. Its ratio to $a^2/\langle1/w\rangle$ for the same sites was 0.99999.

**The Gaussian average.** Since $1/w=\nu^{-1}e^{\beta E_m}e^{-\beta\Delta}$, we need

$$\langle e^{-\beta\Delta}\rangle=\int_{-\infty}^{\infty}\frac{d\Delta}{\sqrt{2\pi}\,s}\exp\!\left(-\frac{\Delta^2}{2s^2}-\beta\Delta\right).$$

Completing the square,

$$-\frac{\Delta^2}{2s^2}-\beta\Delta=-\frac{(\Delta+\beta s^2)^2}{2s^2}+\frac{\beta^2s^2}{2}.$$

The first term integrates to one and the second comes out as a factor:

$$\langle e^{-\beta\Delta}\rangle=e^{\beta^2s^2/2},\qquad D=a^2\nu\exp\!\left(-\beta E_m-\tfrac12\beta^2s^2\right).$$

The average equals the one in the tempting solution, because the Gaussian is symmetric. It now stands in the denominator, and this reverses the sign.

**The slope.** Differentiating $\ln D=\ln(a^2\nu)-\beta E_m-\tfrac12\beta^2s^2$ gives

$$\boxed{Q(T)=E_m+\frac{s^2}{kT}}$$

At 300 K the excess is $0.0100/0.02585=0.387$ eV. **The local slope exceeds the mean-site barrier by 0.39 eV**, and with $E_m=0.45$ eV it is 0.84 eV.

A factor of two deserves attention. Writing $D=a^2\nu e^{-\beta E_{\rm eff}}$ gives $E_{\rm eff}=E_m+s^2/(2kT)$, whose excess is half as large, 0.19 eV. But $E_{\rm eff}$ itself depends on temperature, so it is not the slope of the Arrhenius plot.

## What the excess means

The equilibrium distribution of hydrogen over site energies is the Gaussian multiplied by $e^{-\beta\Delta}$. The completed square shows that this is again a Gaussian of width $s$, centred at $\Delta=-\beta s^2=-0.387$ eV. The slope is therefore the saddle energy minus the mean energy of the occupied sites:

$$Q=E_s-\left(E_0-\frac{s^2}{kT}\right).$$

The centre lies $\beta s=3.87$ standard deviations below the mean site energy. A fraction $5.5\times10^{-5}$ of the sites is at least that deep. The result thus rests on a rare part of the distribution. If the Gaussian is cut off so that no site lies deeper than $4s$, the excess falls to 0.315 eV; with a cut at $3s$ it is 0.245 eV. A spread fitted to the middle of a measured distribution does not by itself secure the value 0.39 eV.

## Numbers, and the curved Arrhenius plot

Without spread, $D=a^2\nu e^{-\beta E_m}=6.9\times10^{-10}$ cm$^2$/s at 300 K. The spread reduces it by $e^{-\beta^2s^2/2}=e^{-7.48}$, to $3.9\times10^{-13}$ cm$^2$/s. The diffusion time of the film is

$$\frac{L^2}{2D}=\frac{(10^{-5}\ \text{cm})^2}{2\times3.88\times10^{-13}\ \text{cm}^2/\text{s}}=129\ \text{s}.$$

The tempting formula would have given a diffusivity larger by $\langle w\rangle\langle1/w\rangle=e^{\beta^2s^2}$, a factor of about $3\times10^6$.

The excess varies as $1/T$: it is 0.464 eV at 250 K and 0.290 eV at 400 K. It vanishes for $s\to0$ and for $kT$ large compared with $s^2/E_m$ it becomes a small correction to $E_m$.

A measurement over an interval yields a chord. Between $\beta_1$ and $\beta_2$,

$$\frac{\ln D(\beta_2)-\ln D(\beta_1)}{\beta_1-\beta_2}=E_m+\frac{s^2}{2}\,\frac{\beta_1^2-\beta_2^2}{\beta_1-\beta_2}=E_m+\frac{s^2}{2}(\beta_1+\beta_2).$$

From 300 to 400 K the chord excess is 0.338 eV, the mean of the two local values.

The tangent at $\beta_1$ follows from expanding the quadratic about that point:

$$\ln D(\beta)=\ln D(\beta_1)-Q(\beta_1)(\beta-\beta_1)-\tfrac12s^2(\beta-\beta_1)^2.$$

The last term is negative on both sides, so the tangent overestimates $D$ at every other temperature. Drawn at 300 K, it is too high by a factor of 1.60 at 400 K. Extended to $\beta=0$, it gives a prefactor $e^{\beta_1^2s^2/2}\approx1.8\times10^3$ times the true $a^2\nu=0.025$ cm$^2$/s. Within this model, a large apparent prefactor is a result of the spread and does not indicate a high attempt frequency.

## The opposite case: release after uniform filling

For the initial release rate $\langle w\rangle$, the weight is $e^{+\beta\Delta}$, and the full Gaussian gives a shift of $-0.387$ eV. The sites that dominate then lie close to the saddle, at a depth of only $0.45-0.387=0.063$ eV. Part of the weighted distribution even lies above it, where no trap exists. If the average is restricted to sites below the saddle, the shift is $-0.342$ eV. Barriers of a few $kT$ also strain the rate law itself, so this number is a guide. The sign of the shift depends on how the hydrogen was prepared.

## How dilute is dilute?

Let each site hold at most one atom, and let $c$ be the mean filling. Then

$$p=\frac{1}{1+e^{\beta(E-\mu)}},\qquad \langle p\rangle=c .$$

From $p/(1-p)=e^{-\beta(E-\mu)}$ follows $p\,e^{\beta E}=e^{\beta\mu}(1-p)$. The mean escape rate per atom and direction, without blocking of the target site, is therefore

$$R=\frac{\langle pw\rangle}{c}=\nu e^{-\beta(E_s-\mu)}\,\frac{1-c}{c}.$$

In the dilute limit $p\propto1/w$, so $R=1/\langle1/w\rangle$ and $D=a^2R$. At finite filling $R$ still measures release, but $a^2R$ is no longer the $D$ of Fick's law, which also depends on blocked targets and on how $\mu$ changes with $c$.

At fixed $c$,

$$-\frac{d\ln R}{d\beta}=E_s-\frac{d(\beta\mu)}{d\beta}.$$

To find the last term, differentiate $\langle p\rangle=c$. As $p$ depends on $y=\beta E-\beta\mu$ with $dp/dy=-p(1-p)$,

$$0=\left\langle p(1-p)\left[E-\frac{d(\beta\mu)}{d\beta}\right]\right\rangle,$$

and hence

$$-\frac{d\ln R}{d\beta}=E_s-\frac{\langle E\,p(1-p)\rangle}{\langle p(1-p)\rangle}.$$

Full sites have $1-p\approx0$ and drop out of the average. Since the deepest sites fill first, the excess falls:

| Filling $c$ | Excess at 300 K (eV) |
|---|---|
| $10^{-8}$ | 0.385 |
| $10^{-6}$ | 0.368 |
| $10^{-5}$ | 0.348 |
| $10^{-4}$ | 0.316 |
| $10^{-2}$ | 0.209 |

The dilute law requires $\mu$ to lie well below the energies of the occupied sites. Take it three standard deviations below their mean, $\mu=E_0-\beta s^2-3s$. The dilute relation $c=e^{\beta(\mu-E_0)}e^{\beta^2s^2/2}$ then gives

$$c=e^{-\beta^2s^2/2-3\beta s}=5\times10^{-9},$$

or $4\times10^{13}$ cm$^{-3}$ for $8\times10^{21}$ sites per cm$^3$. At this filling the excess in the slope of $R$ is 0.385 eV. A filling of one site in a million already looks negligible, but it lowers this excess by 0.02 eV. The slope of Fick's $D$ falls somewhat more. At low filling $D\approx a^2\nu e^{-\beta(E_s-\mu)}/\langle p(1-p)\rangle$, since $dc/d(\beta\mu)=\langle p(1-p)\rangle$, and its excess is about 0.36 eV at $c=10^{-6}$ and 0.34 eV at $10^{-5}$.

## Hydrogen and deuterium

In classical rate theory the isotope mass enters through $\nu\propto m^{-1/2}$. The rate ratio is then 1.41, and the slope is the same for both isotopes.

Quantum motion can be estimated with one harmonic well mode and a parabolic saddle, both of frequency $\omega$ and the same for all sites. The other modes are assumed to cancel between well and saddle. Let $x=\beta\hbar\omega/2$. The parabola transmits a particle of energy $\varepsilon$, measured from its top, with probability $1/(1+e^{-2\pi\varepsilon/\hbar\omega})$. The thermal average relative to classical passage is

$$\beta\int_{-\infty}^{\infty}\frac{e^{-\beta\varepsilon}\,d\varepsilon}{1+e^{-2\pi\varepsilon/\hbar\omega}}=\frac{x}{\sin x}.$$

Here the standard integral $\int_{-\infty}^{\infty}e^{-\alpha y}/(1+e^{-y})\,dy=\pi/\sin\pi\alpha$ was used with $\alpha=x/\pi$. It converges for $0<\alpha<1$, that is, for $T>\hbar\omega/(2\pi k)$.

In the well, the classical partition function $1/(2x)$ is replaced by $\sum_n e^{-2x(n+1/2)}=1/(2\sinh x)$. This multiplies the rate by $\sinh x/x$. The total factor and its contribution to the slope are

$$\kappa=\frac{\sinh x}{\sin x},\qquad -\frac{d\ln\kappa}{d\beta}=-\frac{\hbar\omega}{2}\left(\coth x-\cot x\right).$$

For $\hbar\omega=0.10$ eV for hydrogen, the lower temperature limit is 185 K. At 300 K the slope shifts by $-0.071$ eV for hydrogen and $-0.033$ eV for deuterium, and the rate ratio rises from 1.41 to 2.73. Because $\ln\kappa$ is simply added to $\ln D$, these shifts act on the total slope. The value 0.10 eV is only an illustration. The stretching mode of an O–H bond has a quantum of about 0.45 eV, and if it is lost at the saddle without compensation by other modes, its zero-point energy alone lowers the barrier by about 0.2 eV. The shift and the isotope ratio are then much larger. The disorder term $s^2/kT$ is the same for both isotopes as long as $\kappa$ is common to all sites.

## Beside a real oxide

For proton hopping in thermal SiO$_2$, apparent activation energies are roughly 0.8 eV. The total slope of 0.84 eV falls near this value because $E_m$ was chosen accordingly, so the agreement is no evidence for the model. Three of its assumptions need care in such a film.

*Common saddle.* In an amorphous oxide the saddle energies vary too. The equation for $u$ then describes a resistor network with bond conductances proportional to $e^{-\beta\,\delta E_s}$, where $\delta E_s$ is the deviation from the mean saddle energy. The effective conductance lies between the harmonic and arithmetic means. For a Gaussian saddle spread of 0.05 eV, these bounds allow $D$ to change by a factor between $1/6.5$ and 6.5. One three-dimensional sample of 125 sites gave a factor of 1.5 and a slope shift of $-0.02$ eV. A single small sample indicates a size, not a general value.

*Dilution and field.* A filling of $10^{-5}$ is $8\times10^{16}$ cm$^{-3}$, or $8\times10^{11}$ protons per cm$^2$ in 100 nm. The excess in the slope of the escape rate $R$ is then 0.35 eV instead of 0.39 eV. Unless it is compensated, the charge of these protons also produces a field of up to about 0.4 MV/cm. The potential differences within the film are then many $kT$, and drift cannot be treated as a small correction to diffusion. A field of 1 MV/cm lowers the forward barrier of a proton by $qFa/2=0.025$ eV, about $kT$ at 300 K, and raises the backward barrier by the same amount. The drift velocity is then proportional to $\sinh(qFa/2kT)$, which is about 16% above the value linear in the field.

*Equilibrium.* This assumption can fail in thin films. After $N$ hops the mean square displacement along $x$ is $Na^2/3$, so crossing a thickness $L$ takes about $3(L/a)^2$ hops on average if no atom can leave again through the entry face. With an open entry face, the atoms that do get across need about a third as many. On average, 18,000 different sites must be visited to find one as deep as the mean occupied energy. A 10 nm oxide is crossed in about 1,200 hops. Most freshly injected atoms therefore leave without having met a site as deep as that mean, although such sites supply half of $\langle1/w\rangle$, and the slope derived here must not be applied to their typical (median) transit time, which is shorter and has a smaller slope. The mean over very many atoms behaves differently. The path does not depend on the site energies, so with a closed entry face the mean transit time is $3(L/a)^2\langle1/w\rangle/6=L^2/(2D)$ and keeps the slope $Q$. That mean is carried by the few atoms that do meet deep sites.

In 100 nm there are about 120,000 hops, enough to meet a few such sites, fewer if revisits are frequent. Even then the waiting times of one atom average poorly: if each site is given its mean dwell time, proportional to $1/w$, the mean square over the sites is $e^{\beta^2s^2}\approx3\times10^6$ times the square of the mean. The exponential scatter of the actual waiting times at each site doubles this ratio. The 129 s found above is thus the mean transit time over many atoms with a closed entry face, not a prediction for each atom; the median is roughly half as long. The law applies to $D$ in a film with many more than $e^{\beta^2s^2}\approx3\times10^6$ sites, with the deep sites in equilibrium and far from full. It gives the steady flux for a known density gradient. If instead the chemical potential $\mu$ is fixed at the two faces, then $u=\nu e^{-\beta(E_s-\mu)}$ there, and the steady flux does not depend on $s$ at all. The numerical output below lists most of these values.

## Computed values

```
Site energy spread: 0.10 eV; mean-site barrier: 0.45 eV
Attempt frequency per neighbour: 1.0e+13 1/s
Site spacing: 0.5 nm; film thickness: 100 nm
kT at 300 K: 0.02585 eV
Spread over kT at 300 K: 3.868
Excess slope at 300 K: 0.3868 eV
Total local slope at 300 K: 0.837 eV
Excess slope at 250 K: 0.464 eV
Excess slope at 400 K: 0.290 eV
Mean occupied energy minus mean site energy: -0.3868 eV
Width of occupied distribution: 0.100 eV
D without spread, 300 K: 6.89e-10 cm2/s
Exponent of reduction by spread: 7.481
D with spread, 300 K: 3.88e-13 cm2/s
D with spread, 400 K: 7.95e-10 cm2/s
Diffusion time L^2/(2D), 300 K: 129 s
Chord excess, 300 to 400 K: 0.338 eV
Tangent overestimates D at 400 K by factor: 1.60
True prefactor of D: 2.50e-02 cm2/s
Tangent prefactor over true prefactor: 1775
Uniform filling, full Gaussian, slope shift: -0.387 eV
Uniform filling, sites below saddle, shift: -0.342 eV
Lattice test, D from slowest mode over a^2/<1/w>: 0.99999
Site density: 8.0e+21 1/cm3
Largest filling for dilute law: 5.1e-09 atoms per site
Same as hydrogen density: 4.1e+13 1/cm3
Excess slope at that filling: 0.3853 eV
Excess slope at filling 1e-10 per site: 0.387 eV
Excess slope at filling 1e-08 per site: 0.385 eV
Excess slope at filling 1e-06 per site: 0.368 eV
Excess slope at filling 1e-05 per site: 0.348 eV
Excess slope at filling 1e-04 per site: 0.316 eV
Excess slope at filling 1e-03 per site: 0.271 eV
Excess slope at filling 1e-02 per site: 0.209 eV
Excess slope, deep tail cut at 3 spreads: 0.245 eV
Excess slope, deep tail cut at 4 spreads: 0.315 eV
Saddle spread tried: 0.05 eV
Bounds on D change, Gaussian saddles: 1/6.49 to 6.49
D change factor, one 125-site 3D sample: 1.53
Slope shift, same sample: -0.018 eV
H mode quantum: 0.1000 eV; rate factor: 3.62
H quantum shift of total slope: -0.071 eV
D mode quantum: 0.0707 eV; rate factor: 1.87
D quantum shift of total slope: -0.033 eV
H/D rate ratio: classical 1.414, quantum 2.73
Tunnelling crossover temperature for H: 185 K
Barrier lowering for a proton at 1 MV/cm: 0.025 eV
Fraction of sites below mean occupied energy: 5.48e-05
Site visits needed to meet one of them: 18239
Hops to cross 100 nm: 120000; 10 nm: 1200
Mean squared dwell time over squared mean: 3.15e+06
```
